# Tunnel splitting of the two-site Holstein model: diagonalisation against Lang-Firsov: a numerical check

```python
# Result under test: for one carrier on two sites, each with a local oscillator,
#   H = -t (c1^+ c2 + h.c.) + w sum b_i^+ b_i + g w sum n_i (b_i + b_i^+),
# the tunnel splitting is 2 t exp(-g^2) [1 + C(g^2) (t/w)^2 + ...] for t << w.
# t: transfer energy, w: phonon energy, g: dimensionless coupling, S = g^2.
# The splitting is the lowest odd-parity level minus the lowest even-parity level.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammaln

SIGMA_X = np.array([[0.0, 1.0], [1.0, 0.0]])
SIGMA_Z = np.diag([1.0, -1.0])


def lowering(size):
    return np.diag(np.sqrt(np.arange(1, size)), 1)


def sector_ground(t, w, S, parity, nmax=70):
    n = np.arange(nmax + 1)
    b = lowering(nmax + 1)
    h = np.diag(w * n - parity * t * (-1.0) ** n)
    h = h + w * np.sqrt(S / 2) * (b + b.T)
    return np.linalg.eigvalsh(h)[0]


def splitting(t, w, S, nmax=70):
    return sector_ground(t, w, S, -1, nmax) - sector_ground(t, w, S, 1, nmax)


def lang_firsov(t, S):
    return 2 * t * np.exp(-S)


def full_two_site_levels(t, w, S, size):
    b, one = lowering(size), np.eye(size)
    b1, b2 = np.kron(b, one), np.kron(one, b)
    phonons = w * (b1.T @ b1 + b2.T @ b2)
    h = np.kron(-t * SIGMA_X, np.eye(size**2)) + np.kron(np.eye(2), phonons)
    for site, mode in ((0, b1), (1, b2)):
        occupation = np.zeros((2, 2))
        occupation[site, site] = 1.0
        h += np.sqrt(S) * w * np.kron(occupation, mode + mode.T)
    return np.linalg.eigvalsh(h)[:2]


def relative_modes_gap(t, modes, bias=0.0, size=14):
    """Gap with several relative modes (w_j, S_j) and a site-energy mismatch."""
    dim = size ** len(modes)
    h = np.kron(-t * SIGMA_X + bias / 2 * SIGMA_Z, np.eye(dim))
    for j, (w, S) in enumerate(modes):
        b = np.kron(np.kron(np.eye(size**j), lowering(size)),
                    np.eye(size ** (len(modes) - 1 - j)))
        h += np.kron(np.eye(2), w * b.T @ b)
        h += w * np.sqrt(S / 2) * np.kron(SIGMA_Z, b + b.T)
    e = np.linalg.eigvalsh(h)
    return e[1] - e[0]


nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = (nodes + 1) / 2, weights / 2
X, Y = np.meshgrid(nodes, nodes)
WEIGHT_XY = np.outer(weights, weights) / (X * Y)
COUNT = np.arange(1, 121)


def poisson(lam):
    return np.exp(-lam + COUNT * np.log(lam) - gammaln(COUNT + 1))


def correction(S):
    lam = 2 * S
    kernel = (np.exp(lam * (X + Y - X * Y - 1)) - np.exp(lam * (X - 1))
              - np.exp(lam * (Y - 1)) + np.exp(-lam))
    return np.sum(WEIGHT_XY * kernel) - np.sum(poisson(lam) / COUNT**2)


# Mode separation: full two-oscillator problem against the relative mode alone.
for t_test, S_test in ((0.1, 0.5), (0.4, 0.8)):
    full = full_two_site_levels(t_test, 1.0, S_test, 16)
    ground = sector_ground(t_test, 1.0, S_test, 1) - S_test / 2
    assert abs(full[0] - ground) < 1e-7
    assert abs(full[1] - full[0] - splitting(t_test, 1.0, S_test)) < 1e-7

# Displaced-oscillator matrix elements of the phonon parity operator.
size = 80
b = lowering(size)
for S_test in (0.5, 1.5):
    displaced = expm(-np.sqrt(S_test / 2) * (b.T - b))
    W = displaced.T @ np.diag((-1.0) ** np.arange(size)) @ displaced
    W = W[:45, :45]
    assert abs(W[0, 0] - np.exp(-S_test)) < 1e-10
    assert np.allclose(W[0, 1:25] ** 2, poisson(2 * S_test)[:24], atol=1e-10)
    x, y = 0.3, 0.7
    n = np.arange(45)
    explicit = (W[0] * x**n) @ W @ (y**n * W[:, 0])
    closed = np.exp(-3 * S_test + 2 * S_test * (x + y - x * y))
    assert abs(explicit - closed) < 1e-9

# Second-order common shift and third-order splitting from small-t levels.
for S_test in (0.05, 0.25, 0.5, 1.0, 2.0, 4.0):
    r = 0.01
    mean = sum(sector_ground(r, 1.0, S_test, p) for p in (1, -1)) / 2
    shift = (mean + S_test / 2) / r**2
    assert abs(shift + np.sum(poisson(2 * S_test) / COUNT)) < 5e-3
    c1, c2 = [(splitting(q, 1.0, S_test) / lang_firsov(q, S_test) - 1) / q**2
              for q in (r, 2 * r)]
    assert abs((4 * c1 - c2) / 3 - correction(S_test)) < 1e-3
assert abs(correction(1e-4) / (-4e-4) - 1) < 1e-3

# Weak coupling at finite t/w: perturbation theory in g.
r, S_weak = 0.2, 1e-4
weak = 2 * r * (1 - S_weak / (1 - 4 * r**2))
assert abs(splitting(r, 1.0, S_weak) - weak) < 1e-7

# Range of validity.
S_grid = np.linspace(0.02, 10, 500)
C_grid = np.array([correction(S) for S in S_grid])
assert np.count_nonzero(np.diff(np.sign(C_grid))) == 1
S_zero = brentq(correction, 0.05, 10)
i_min, i_max = np.argmin(C_grid), np.argmax(C_grid)
worst = max(abs(splitting(0.1, 1.0, S) / lang_firsov(0.1, S) - 1)
            for S in np.linspace(0.1, 6, 30))
assert worst < 0.01
assert abs(splitting(1.0, 1.0, 0.5) / lang_firsov(1.0, 0.5) - 1) > 0.1

# Worked example, energies in meV; rough values for a naphthalene pair.
t, w, S = 15.0, 170.0, 0.5
exact = splitting(t, w, S)
lf = lang_firsov(t, S)
corrected = lf * (1 + correction(S) * (t / w) ** 2)
assert abs(corrected / exact - 1) < 1e-3
assert abs(corrected - exact) < abs(lf - exact)

# Thermal average of the hopping overlap, tested where phonons are excited.
D = expm(np.sqrt(2 * S) * (b.T - b))
level = np.arange(40)
p = np.exp(-2.0 * level)
p /= p.sum()
assert abs(p @ np.diag(D)[:40] - np.exp(-S / np.tanh(1.0))) < 1e-8
temperature = 300.0
kT = const.k * temperature / const.e * 1e3
S_thermal = S / np.tanh(w / (2 * kT))

# Site-energy mismatch.
bias = 10.0
biased = relative_modes_gap(t, [(w, S)], bias, 24)
assert abs(biased / np.hypot(exact, bias) - 1) < 0.01

# Part of the relaxation energy moved to a softer local mode.
w_soft, share = 65.0, 0.2
S_soft = share * S * w / w_soft
S_hard = (1 - share) * S
two_mode = relative_modes_gap(t, [(w, S_hard), (w_soft, S_soft)])
two_mode_lf = lang_firsov(t, S_hard + S_soft)
assert abs(two_mode / two_mode_lf - 1) < 0.05

# Modulation of t by relative motion of the two molecules.
w_inter, decay_nm = 8.0, 0.05
molecule_u = 10 * 12.011 + 8 * 1.008
reduced_mass = molecule_u / 2 * const.atomic_mass
energy_J = w_inter * 1e-3 * const.e
zero_point = const.hbar**2 / (2 * reduced_mass * energy_J)
n = np.arange(400)
p = np.exp(-n * w_inter / kT)
variance = zero_point * np.sum(p * (2 * n + 1)) / np.sum(p)
assert abs(variance * np.tanh(w_inter / (2 * kT)) / zero_point - 1) < 1e-9
rms_nm = np.sqrt(variance) * 1e9

print(f"transfer energy t = {t:.1f} meV")
print(f"phonon energy = {w:.1f} meV")
print(f"coupling g^2 = {S:.2f}, g = {np.sqrt(S):.4f} (dimensionless)")
print(f"relaxation energy g^2 w = {S * w:.1f} meV")
print(f"ratio t/w = {t / w:.4f}")
print(f"bare splitting 2t = {2 * t:.2f} meV")
print(f"overlap exp(-g^2) = {np.exp(-S):.5f}")
for nmax in (0, 1, 2, 3, 4, 6, 8, 12):
    print(f"splitting, n_max = {nmax:2d}: {splitting(t, w, S, nmax):.6f} meV")
print(f"converged splitting = {exact:.4f} meV = {exact * 1e-3:.7f} eV")
print(f"Lang-Firsov splitting = {lf:.4f} meV = {lf * 1e-3:.7f} eV")
print(f"Lang-Firsov error = {100 * (lf / exact - 1):.3f} per cent")
print(f"correction coefficient C = {correction(S):.4f}")
print(f"splitting with correction = {corrected:.4f} meV")
print(f"smallest C on scan = {C_grid[i_min]:.4f} at g^2 = {S_grid[i_min]:.2f}")
print(f"largest C on scan = {C_grid[i_max]:.4f} at g^2 = {S_grid[i_max]:.2f}")
print(f"C changes sign at g^2 = {S_zero:.4f}")
limit = np.sqrt(0.01 / np.max(np.abs(C_grid)))
print(f"t/w for 1 per cent error at worst g^2, leading term = {limit:.3f}")
print(f"largest error at t/w = 0.1, g^2 from 0.1 to 6 = {100 * worst:.3f} per cent")
print("ratio of diagonalised to Lang-Firsov splitting:")
for r in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0):
    a, c = [splitting(r, 1.0, s) / lang_firsov(r, s) for s in (0.5, 4.0)]
    print(f"  t/w = {r:.2f}: {a:.4f} (g^2 = 0.5), {c:.4f} (g^2 = 4)")
print(f"temperature = {temperature:.0f} K, kT = {kT:.2f} meV")
print(f"thermal exponent = {S_thermal:.5f}")
print(f"2t exp(-thermal exponent) = {lang_firsov(t, S_thermal):.4f} meV")
print(f"gap with site mismatch {bias:.0f} meV = {biased:.3f} meV")
print(f"soft local mode = {w_soft:.0f} meV, energy share = {share:.2f}")
print(f"two-mode exponents: hard {S_hard:.3f}, soft {S_soft:.4f}")
print(f"two-mode splitting = {two_mode:.3f} meV, Lang-Firsov {two_mode_lf:.3f} meV")
print(f"intermolecular mode = {w_inter:.1f} meV, decay length = {decay_nm:.3f} nm")
print(f"molecular mass = {molecule_u:.2f} u")
print(f"rms change of separation at {temperature:.0f} K = {rms_nm:.4f} nm")
print(f"linear estimate of rms change of t = {100 * rms_nm / decay_nm:.1f} per cent")
print("finished without a failed check")
```

Printed output:

```
transfer energy t = 15.0 meV
phonon energy = 170.0 meV
coupling g^2 = 0.50, g = 0.7071 (dimensionless)
relaxation energy g^2 w = 85.0 meV
ratio t/w = 0.0882
bare splitting 2t = 30.00 meV
overlap exp(-g^2) = 0.60653
splitting, n_max =  0: 30.000000 meV
splitting, n_max =  1: 21.130470 meV
splitting, n_max =  2: 18.529131 meV
splitting, n_max =  3: 18.139101 meV
splitting, n_max =  4: 18.098386 meV
splitting, n_max =  6: 18.095356 meV
splitting, n_max =  8: 18.095349 meV
splitting, n_max = 12: 18.095349 meV
converged splitting = 18.0953 meV = 0.0180953 eV
Lang-Firsov splitting = 18.1959 meV = 0.0181959 eV
Lang-Firsov error = 0.556 per cent
correction coefficient C = -0.7124
splitting with correction = 18.0950 meV
smallest C on scan = -0.7141 at g^2 = 0.46
largest C on scan = 0.2806 at g^2 = 3.82
C changes sign at g^2 = 1.7486
t/w for 1 per cent error at worst g^2, leading term = 0.118
largest error at t/w = 0.1, g^2 from 0.1 to 6 = 0.708 per cent
ratio of diagonalised to Lang-Firsov splitting:
  t/w = 0.05: 0.9982 (g^2 = 0.5), 1.0007 (g^2 = 4)
  t/w = 0.10: 0.9929 (g^2 = 0.5), 1.0028 (g^2 = 4)
  t/w = 0.20: 0.9720 (g^2 = 0.5), 1.0112 (g^2 = 4)
  t/w = 0.50: 0.8462 (g^2 = 0.5), 1.0707 (g^2 = 4)
  t/w = 1.00: 0.6075 (g^2 = 0.5), 1.2883 (g^2 = 4)
  t/w = 2.00: 0.3585 (g^2 = 0.5), 2.0951 (g^2 = 4)
temperature = 300 K, kT = 25.85 meV
thermal exponent = 0.50140
2t exp(-thermal exponent) = 18.1705 meV
gap with site mismatch 10 meV = 20.643 meV
soft local mode = 65 meV, energy share = 0.20
two-mode exponents: hard 0.400, soft 0.2615
two-mode splitting = 15.211 meV, Lang-Firsov 15.482 meV
intermolecular mode = 8.0 meV, decay length = 0.050 nm
molecular mass = 128.17 u
rms change of separation at 300 K = 0.0163 nm
linear estimate of rms change of t = 32.6 per cent
finished without a failed check
```
